# When does a Hartree-Fock electron layer raise a capacitor above geometry?: a numerical check

```python
"""Negative inverse compressibility of the unpolarized 2D electron gas.

Result under test (Hartree-Fock, effective atomic units):
    dmu/dn = pi - sqrt(2)*rs,  negative for rs > pi/sqrt(2),
    C/C_geo = d/(d + dq),      dq = (1 - sqrt(2)*rs/pi)/4.
n: electrons per area, rs = 1/sqrt(pi*n), mu: chemical potential,
d: gate distance, dq: length added by the electron layer,
C: differential capacitance per area, C_geo: its electrostatic value.
Effective units: length a0*kappa/mass, energy Hartree*mass/kappa**2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipkm1, j1
from pyscf.dft import libxc

PI = np.pi
nodes, weights = np.polynomial.legendre.leggauss(100)
theta = PI / 4 * (nodes + 1)
theta_weights = PI / 4 * weights


def density(rs):
    return 1 / (PI * rs**2)


def slope(f, n, h=0.02):
    s = h * n
    return (f(n - 2*s) - 8*f(n - s) + 8*f(n + s) - f(n + 2*s)) / (12*s)


def curvature(f, n, h=0.02):
    s = h * n
    return (-f(n - 2*s) + 16*f(n - s) - 30*f(n)
            + 16*f(n + s) - f(n + 2*s)) / (12*s**2)


def exchange(n, form=lambda q: np.ones_like(q)):
    """Exchange energy per area from the overlap of two Fermi discs.
    The interaction is 2*pi/q times form(q), with q = 2*kF*cos(theta)."""
    kf = np.sqrt(2 * PI * n)
    overlap = theta - np.sin(theta) * np.cos(theta)
    integrand = overlap * np.sin(theta) * form(2 * kf * np.cos(theta))
    return -kf**3 / PI**2 * np.dot(theta_weights, integrand)


def mu_surface(n):
    """Energy of an electron at the Fermi surface: kinetic + exchange,
    the latter by direct integration over the occupied disc."""
    p = np.sqrt(2 * PI * n)

    def ring(k):
        return k * 4 / (k + p) * ellipkm1(((k - p) / (k + p))**2) / (2*PI)
    return p**2 / 2 - quad(ring, 0, p, epsabs=1e-12, epsrel=1e-11)[0]


def exchange_thermal(n, temp):
    """First-order exchange free energy per area, from the real-space
    density matrix of free electrons at temperature temp."""
    kf = np.sqrt(2 * PI * n)
    mu0 = PI * n + temp * np.log1p(-np.exp(-PI * n / temp))
    x = np.linspace(-30, 30, 241)
    k = np.sqrt(np.maximum(2 * (mu0 + temp * x), 0))
    edge = (x[1] - x[0]) / (4 * np.cosh(x / 2)**2)
    step = 0.05 / kf
    r = (np.arange(8000) + 0.5) * step
    rho = (j1(np.outer(r, k)) @ (edge * k)) / (PI * r)
    return -PI / 2 * np.sum(rho**2) * step


def energy_hf(n):
    return PI * n**2 / 2 + exchange(n)


def energy_polarized(n):
    return PI * n**2 + exchange(2 * n) / 2


def quantum_length(rs):
    return (1 - np.sqrt(2) * rs / PI) / 4


# Energy, chemical potential and inverse compressibility
for rs in (0.7, 2.0, 5.0):
    n = density(rs)
    formula_ex = -4 * np.sqrt(2) / (3 * np.sqrt(PI)) * n**1.5
    formula_mu = PI * n - np.sqrt(8 * n / PI)
    assert abs(exchange(n) / formula_ex - 1) < 1e-9
    # the small temperature itself shifts this value slightly
    assert abs(exchange_thermal(n, 0.005*PI*n) / formula_ex - 1) < 1e-3
    assert abs(mu_surface(n) - formula_mu) < 1e-7
    assert abs(slope(energy_hf, n) - mu_surface(n)) < 1e-6
    assert abs(slope(mu_surface, n) - (PI - np.sqrt(2)*rs)) < 1e-5
    assert abs(curvature(energy_polarized, n) - (2*PI - 2*rs)) < 1e-5

rs_zero = brentq(lambda r: slope(mu_surface, density(r)), 1.5, 3)
assert abs(rs_zero - PI / np.sqrt(2)) < 1e-5
rs_spin = brentq(lambda r: energy_hf(density(r))
                 - energy_polarized(density(r)), 1.5, 3)
assert abs(rs_spin - 3*PI / (8*np.sqrt(2)*(np.sqrt(2) - 1))) < 1e-7
rs_zero_pol = brentq(lambda r: curvature(energy_polarized, density(r)), 2, 4)
assert abs(rs_zero_pol - PI) < 1e-5

# Example: rough typical parameters of a gated GaAs quantum well
mass, kappa = 0.067, 12.9
n_cm2, gate_nm, well_nm, temp_K = 2e10, 200.0, 10.0, 0.3
barrier_eV = 0.25
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9 * kappa / mass
hartree_eV = (sc.physical_constants["Hartree energy in eV"][0]
              * mass / kappa**2)
n = n_cm2 * 1e-14 * bohr_nm**2
rs = 1 / np.sqrt(PI * n)
gate = gate_nm / bohr_nm
dq = quantum_length(rs)
dq_nm = dq * bohr_nm

# Capacitance from the density found at two nearby voltages
for distance in (gate, 3.0):
    def voltage(m):
        return 4 * PI * distance * m + mu_surface(m)
    v0 = voltage(n)
    dv = 1e-3 * abs(v0)
    found = [brentq(lambda m: voltage(m) - v, 0.5*n, 2*n, xtol=1e-15)
             for v in (v0 - dv, v0 + dv)]
    ratio = (found[1] - found[0]) / (2 * dv) * 4 * PI * distance
    gain = distance / (distance + dq) - 1
    assert gain > 0 and abs((ratio - 1) / gain - 1) < 1e-3
    # uniform limit of the gate-screened interaction
    q = 1e-6
    assert abs(2*PI/q * -np.expm1(-2*q*distance)
               / (4*PI*distance) - 1) < 1e-4

# Correlation, and the spin state it selects
def correlation(m):
    return m * libxc.eval_xc(",LDA_C_2D_AMGB", np.array([m]))[0][0]


exc_x = libxc.eval_xc("LDA_X_2D,", np.array([n]))[0][0]
assert abs(exc_x / (exchange(n) / n) - 1) < 1e-6
spin_n = np.array([[n], [0.0]])
exc_x_pol = libxc.eval_xc("LDA_X_2D,", spin_n, spin=1)[0][0]
assert abs(exc_x_pol / (exchange(2*n) / (2*n)) - 1) < 1e-5
ec_pol = libxc.eval_xc(",LDA_C_2D_AMGB", spin_n, spin=1)[0][0]
gap_hf = (energy_polarized(n) - energy_hf(n)) / n
gap_corr = gap_hf + ec_pol - correlation(n) / n
assert gap_hf < 0 < gap_corr
rs_zero_corr = brentq(lambda r: curvature(
    lambda m: energy_hf(m) + correlation(m), density(r)), 1, 3)

# Finite well width: ground state of a hard-wall well
cells = 400
dz = well_nm / bohr_nm / cells
prob = 2 / cells * np.sin(PI * (np.arange(cells) + 0.5) / cells)**2
pair_prob = np.correlate(prob, prob, "full")
separation = np.abs(np.arange(-cells + 1, cells)) * dz
mean_sep = np.dot(pair_prob, separation)
beyond = 1 - np.cumsum(prob) + prob / 2
assert abs(np.sum(beyond*(1 - beyond))*dz / (mean_sep/2) - 1) < 1e-3


def well_form(q):
    return np.exp(-np.outer(q, separation)) @ pair_prob


def gate_form(q):
    return -np.expm1(-2 * q * gate)


# Changes of the layer length, in nm
to_length = bohr_nm / (4 * PI)
base = curvature(exchange, n)
shift_corr = to_length * curvature(correlation, n)
shift_gate = to_length * (curvature(
    lambda m: exchange(m, gate_form), n) - base)
shift_well = to_length * (curvature(
    lambda m: exchange(m, well_form), n) - base)
temp = sc.k * temp_K / sc.e / hartree_eV
shift_temp = to_length * (curvature(
    lambda m: exchange_thermal(m, temp), n) - base
    + PI / (-np.expm1(-PI * n / temp)) - PI)
assert max(abs(shift_gate), abs(shift_well), abs(shift_temp)) < abs(dq_nm)
total_nm = dq_nm + shift_corr + shift_gate + shift_well + shift_temp
assert total_nm < 0 < gate_nm + total_nm

# Field, tunnelling and subband spacing
c_geo = kappa * sc.epsilon_0 / (gate_nm * 1e-9) * 100
c_hf = c_geo * gate_nm / (gate_nm + dq_nm)
charge = sc.e * n_cm2 * 1e6
field = sc.e * n_cm2 * 1e4 / (kappa * sc.epsilon_0) * 1e-8
drop = field * 1e8 * gate_nm * 1e-9
level = PI**2 / 2 * (bohr_nm / well_nm)**2 * hartree_eV
lowest_barrier = barrier_eV - drop - level
assert lowest_barrier > 0
decay = np.sqrt(2*mass*sc.m_e*lowest_barrier*sc.e) / sc.hbar * 1e-9
log_tunnel = -2 * decay * gate_nm / np.log(10)
assert 3 * level > PI * n * hartree_eV

print(f"HF sign change, unpolarized: rs = {rs_zero:.4f}")
print(f"HF polarized state lower beyond: rs = {rs_spin:.4f}")
print(f"HF sign change, polarized: rs = {rs_zero_pol:.4f}")
print(f"sign change with correlation, unpolarized: rs = {rs_zero_corr:.3f}")
for r in (1.0, 2.0, 3.0, 4.0):
    value = slope(mu_surface, density(r)) / PI
    print(f"rs = {r:.0f}: (dmu/dn)/pi by quadrature = {value:.4f}")
print(f"input mass = {mass} electron masses")
print(f"input relative permittivity = {kappa}")
print(f"input density = {n_cm2:.1e} cm^-2")
print(f"input gate distance = {gate_nm:.0f} nm")
print(f"input well width = {well_nm:.0f} nm")
print(f"input temperature = {temp_K} K")
print(f"input barrier height = {barrier_eV} eV")
print(f"effective Bohr radius = {bohr_nm:.3f} nm")
print(f"effective Hartree = {hartree_eV:.5f} eV")
print(f"example rs = {rs:.3f}")
print(f"electron spacing n^(-1/2) = {bohr_nm/np.sqrt(n):.1f} nm")
print(f"Fermi energy = {PI*n*hartree_eV:.3e} eV")
print(f"thermal energy = {temp*hartree_eV:.3e} eV")
print(f"kinetic part of dmu/dn = {PI*hartree_eV*bohr_nm**2:.3f} eV nm^2")
print(f"exchange part of dmu/dn = {base*hartree_eV*bohr_nm**2:.3f} eV nm^2")
print(f"HF dmu/dn = {(PI+base)*hartree_eV*bohr_nm**2:.3f} eV nm^2")
print(f"HF layer length dq = {dq_nm:.3f} nm")
pol_nm = to_length * curvature(energy_polarized, n)
print(f"HF layer length, polarized = {pol_nm:.3f} nm")
print(f"geometric capacitance = {c_geo:.5f} uF/cm2")
print(f"HF capacitance = {c_hf:.5f} uF/cm2")
print(f"HF capacitance gain = {100*(c_hf/c_geo-1):.3f} percent")
print(f"polarized minus unpolarized, HF, zero width = {gap_hf*hartree_eV:.3e} eV")
print(f"same with correlation, zero width = {gap_corr*hartree_eV:.3e} eV")
print(f"length shift, correlation = {shift_corr:.3f} nm")
print(f"length shift, gate screening of exchange = {shift_gate:.4f} nm")
print(f"length shift, well width in exchange, hard walls = {shift_well:.3f} nm")
print(f"length shift, temperature = {shift_temp:.4f} nm")
print(f"layer length, simple sum of all = {total_nm:.3f} nm")
gain_total = 100 * (gate_nm / (gate_nm + total_nm) - 1)
print(f"capacitance gain with that sum = {gain_total:.3f} percent")
print(f"electrostatic shift from centroid, hard walls = {-mean_sep*bohr_nm/2:.3f} nm")
print(f"layer charge = {charge:.5f} uC/cm2")
print(f"gate field = {field:.5f} MV/cm")
print(f"voltage across barrier = {drop:.4f} V")
print(f"lowest subband energy, hard walls = {level:.4f} eV")
print(f"spacing to second subband, hard walls = {3*level:.4f} eV")
print(f"log10 of tunnelling probability, upper estimate = {log_tunnel:.0f}")
print("no test failed")
```

Running it gives:

```
HF sign change, unpolarized: rs = 2.2214
HF polarized state lower beyond: rs = 2.0111
HF sign change, polarized: rs = 3.1416
sign change with correlation, unpolarized: rs = 2.034
rs = 1: (dmu/dn)/pi by quadrature = 0.5498
rs = 2: (dmu/dn)/pi by quadrature = 0.0997
rs = 3: (dmu/dn)/pi by quadrature = -0.3505
rs = 4: (dmu/dn)/pi by quadrature = -0.8006
input mass = 0.067 electron masses
input relative permittivity = 12.9
input density = 2.0e+10 cm^-2
input gate distance = 200 nm
input well width = 10 nm
input temperature = 0.3 K
input barrier height = 0.25 eV
effective Bohr radius = 10.189 nm
effective Hartree = 0.01096 eV
example rs = 3.916
electron spacing n^(-1/2) = 70.7 nm
Fermi energy = 7.146e-04 eV
thermal energy = 2.585e-05 eV
kinetic part of dmu/dn = 3.573 eV nm^2
exchange part of dmu/dn = -6.298 eV nm^2
HF dmu/dn = -2.725 eV nm^2
HF layer length dq = -1.943 nm
HF layer length, polarized = -1.255 nm
geometric capacitance = 0.05711 uF/cm2
HF capacitance = 0.05767 uF/cm2
HF capacitance gain = 0.981 percent
polarized minus unpolarized, HF, zero width = -3.383e-04 eV
same with correlation, zero width = 1.229e-04 eV
length shift, correlation = -0.796 nm
length shift, gate screening of exchange = 0.0056 nm
length shift, well width in exchange, hard walls = 0.471 nm
length shift, temperature = 0.0058 nm
layer length, simple sum of all = -2.256 nm
capacitance gain with that sum = 1.141 percent
electrostatic shift from centroid, hard walls = -1.033 nm
layer charge = 0.00320 uC/cm2
gate field = 0.00281 MV/cm
voltage across barrier = 0.0561 V
lowest subband energy, hard walls = 0.0561 eV
spacing to second subband, hard walls = 0.1684 eV
log10 of tunnelling probability, upper estimate = -86
no test failed
```
